# Landauer formula for phonon heat conductance of a copper–dielectric interface: verification in Python

```python
"""Phonon Landauer conductance of an interface, per area:
    G = (1/A) int dw/(2 pi) hbar w (dn/dT) M(w) tau(w)
M: number of incoming channels, tau: their mean energy transmission,
n: Bose occupation, w: angular frequency, T: temperature.
Model: scalar cubic lattices, side = (mass m, spring K), joined by springs Kc.
S = sin^2(qx a/2) + sin^2(qy a/2) labels the transverse wave vector, and
m w^2 = 4 K (S + sin^2(theta/2)), theta = phase step normal to the interface.
Claimed transmission: 4 XL XR / ((XL+XR)^2 + (1/Kc - 1/2KL - 1/2KR)^2),
X = cot(theta/2)/(2K).  Three equal polarizations are used in the example.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.stats import unitary_group

hbar, kB = sc.hbar, sc.k
rng = np.random.default_rng(7)


def einstein(x):
    """hbar w dn/dT in units of kB, with x = hbar w / (kB T)."""
    return (0.5 * x / np.sinh(0.5 * x)) ** 2


def transmission(w, S, L, R, Kc):
    """Energy transmission of a channel that propagates on both sides."""
    X = []
    for m, K in (L, R):
        s2 = np.clip(m * w * w / (4 * K) - S, 1e-14, 1 - 1e-14)
        X.append(np.sqrt(1 / s2 - 1) / (2 * K))
    mismatch = 1 / Kc - 0.5 / L[1] - 0.5 / R[1]
    return 4 * X[0] * X[1] / ((X[0] + X[1]) ** 2 + mismatch ** 2)


def common_band(S, L, R):
    low = np.maximum(*[np.sqrt(4 * K * S / m) for m, K in (L, R)])
    high = np.minimum(*[np.sqrt(4 * K * (S + 1) / m) for m, K in (L, R)])
    return low, high


# --- Test: transmission against the equations of motion of the two end atoms
Lr, Rr, Kr = (1.0, 1.0), (0.4, 0.3), 0.35      # reduced units, hbar = kB = 1
for _ in range(40):
    S = rng.uniform(0, 1.2)
    Kc = rng.uniform(0.05, 3)
    low, high = common_band(S, Lr, Rr)
    assert high > low
    w = low + (high - low) * rng.uniform(0.05, 0.95)
    (mL, KL), (mR, KR) = Lr, Rr
    tL = 2 * np.arcsin(np.sqrt(mL * w * w / (4 * KL) - S))
    tR = 2 * np.arcsin(np.sqrt(mR * w * w / (4 * KR) - S))
    dL = mL * w * w - 4 * KL * S - Kc
    dR = mR * w * w - 4 * KR * S - Kc
    mat = np.array([[dL + KL * (np.exp(1j * tL) - 1), Kc],
                    [Kc, dR + KR * (np.exp(1j * tR) - 1)]])
    rhs = -np.array([dL + KL * (np.exp(-1j * tL) - 1), Kc])
    r, t = np.linalg.solve(mat, rhs)
    direct = KR * np.sin(tR) * abs(t) ** 2 / (KL * np.sin(tL))
    assert abs(direct + abs(r) ** 2 - 1) < 1e-9
    assert abs(direct - transmission(w, S, Lr, Rr, Kc)) < 1e-9


# --- Test: Landauer formula against the microscopic power across the bond
def quench_power(S, hot, L, R, Kc, T, n=300):
    """Mean power into the right half per unit temperature rise of one half.

    The halves start separated, each in quantum equilibrium, and are joined
    at time zero. The averaging window ends before echoes return from walls.
    """
    blocks = []
    for side, (m, K) in enumerate((L, R)):
        D = np.diag(np.full(n, 2 * K + 4 * K * S))
        D -= K * (np.eye(n, k=1) + np.eye(n, k=-1))
        end = n - 1 if side == 0 else 0
        D[end, end] -= K
        blocks.append(D / m)
    full = np.zeros((2 * n, 2 * n))
    full[:n, :n], full[n:, n:] = blocks
    xx, vv = np.zeros_like(full), np.zeros_like(full)
    w2, V = np.linalg.eigh(blocks[hot])
    w = np.sqrt(w2)
    slope = einstein(w / T) / w                 # dn/dT
    part = slice(0, n) if hot == 0 else slice(n, 2 * n)
    xx[part, part] = (V * (slope / w)) @ V.T
    vv[part, part] = (V * (slope * w)) @ V.T
    i, j = n - 1, n
    full[i, i] += Kc / L[0]
    full[j, j] += Kc / R[0]
    full[i, j] = full[j, i] = -Kc / np.sqrt(L[0] * R[0])
    W2, U = np.linalg.eigh(full)
    W = np.sqrt(W2)
    stretch = U[i] / np.sqrt(L[0]) - U[j] / np.sqrt(R[0])
    speed = U[j] / np.sqrt(R[0])
    phase = np.linspace(250, 500, 200)[:, None] * W
    c, s = np.cos(phase), np.sin(phase)
    sx, sv = (stretch * c) @ U.T, (stretch * s / W) @ U.T
    vx, v0 = -(speed * W * s) @ U.T, (speed * c) @ U.T
    power = Kc * (np.sum((sx @ xx) * vx, 1) + np.sum((sv @ vv) * v0, 1))
    return power.mean()


T_red = 0.3
chain = []
for S in (0.0, 0.3):
    low, high = common_band(S, Lr, Rr)
    landauer = quad(lambda w: einstein(w / T_red)
                    * transmission(w, S, Lr, Rr, Kr) / (2 * np.pi),
                    max(low, 1e-9), high, limit=200)[0]
    from_left = quench_power(S, 0, Lr, Rr, Kr, T_red)
    from_right = -quench_power(S, 1, Lr, Rr, Kr, T_red)
    chain.append((S, landauer, from_left, from_right))
    assert abs(from_left / landauer - 1) < 0.01, chain
    assert abs(from_right / landauer - 1) < 0.01, chain

# --- Test: quantum of thermal conductance for one perfect channel
T_low = 0.02
one = quad(lambda w: einstein(w / T_low) * transmission(w, 0., Lr, Lr, 1.)
           / (2 * np.pi), 1e-9, 40 * T_low, limit=200)[0]
assert abs(one / (np.pi * T_low / 6) - 1) < 1e-3

# --- Example: rough typical values for copper and porous organosilicate
a = 0.23e-9                                     # common lattice constant, m
rhoL, rhoR, cL, cR = 9000., 1300., 2600., 2000.  # kg/m3 and m/s
bond = 1.0                                      # interface spring, N/m
T_use = 378.0


def side_of(rho, c):
    return rho * a ** 3, rho * a * c * c


Cu, lowk = side_of(rhoL, cL), side_of(rhoR, cR)


def flux(weight, L, R, Kc, nq=48, nw=60, qcut=1.0, wmax=np.inf):
    """Three polarizations, per area. Kc=None sets transmission to one."""
    q = (np.arange(nq) + 0.5) / nq * np.pi * qcut
    S = np.add.outer(np.sin(q / 2) ** 2, np.sin(q / 2) ** 2).ravel()
    low, high = common_band(S, L, R)
    high = np.minimum(high, wmax)
    keep = high > low
    S, low, high = (v[keep][:, None] for v in (S, low, high))
    phi = (np.arange(nw) + 0.5) * np.pi / nw
    w = low + (high - low) * (1 - np.cos(phi)) / 2
    dw = (high - low) * np.sin(phi) / 2 * np.pi / nw
    tau = 1.0 if Kc is None else transmission(w, S, L, R, Kc)
    total = np.sum(weight(w) * tau * dw) / (2 * np.pi)
    return 3 * total * (qcut / nq) ** 2 / a ** 2


def thermal(T):
    return lambda w: kB * einstein(hbar * w / (kB * T))


def G_of(T, L=Cu, R=lowk, Kc=bond, **grid):
    return flux(thermal(T), L, R, Kc, **grid)


G = G_of(T_use)
assert abs(G_of(T_use, nq=96, nw=100) / G - 1) < 5e-3

# --- Test: mode counting against the k-space sum of normal velocities
qf = (np.arange(400) + 0.5) / 400 * np.pi
S_sorted = np.sort(np.add.outer(np.sin(qf / 2) ** 2,
                                np.sin(qf / 2) ** 2).ravel())


def modes(w, side):
    """Channels per area, three polarizations."""
    y = side[0] * np.asarray(w) ** 2 / (4 * side[1])
    count = np.searchsorted(S_sorted, y) - np.searchsorted(S_sorted, y - 1)
    return 3 * count / S_sorted.size / a ** 2


def incident_k_sum(T, side, n=60):
    m, K = side
    th = (np.arange(n) + 0.5) * np.pi / n
    S = np.add.outer(np.sin(th / 2) ** 2, np.sin(th / 2) ** 2).ravel()[:, None]

    def omega(p):
        return np.sqrt(4 * K / m * (S + np.sin(p / 2) ** 2))
    step = 1e-4
    velocity = (omega(th + step) - omega(th - step)) / (2 * step)
    total = np.sum(velocity * thermal(T)(omega(th))) * (np.pi / n)
    return 3 * total / (2 * np.pi) / n ** 2 / a ** 2


w_top = np.sqrt(12 * Cu[1] / Cu[0])
wg = (np.arange(3000) + 0.5) * w_top / 3000
dwg = w_top / 3000
heat = thermal(T_use)(wg) / (2 * np.pi)
ML, MR = modes(wg, Cu), modes(wg, lowk)
incL, incR = np.sum(heat * ML) * dwg, np.sum(heat * MR) * dwg
assert abs(incident_k_sum(T_use, Cu) / incL - 1) < 5e-3
assert abs(incident_k_sum(T_use, lowk) / incR - 1) < 5e-3
w_small = 0.15 * 2 * cL / a
assert abs(modes(w_small, Cu) / (3 * w_small ** 2 / (4 * np.pi * cL ** 2))
           - 1) < 0.03


# --- Test: the same G as one spectral integral over transmitted channels
# (coarse q mesh: last printed digits at a single frequency not converged)
def transmitted(w, nq=150):
    q = (np.arange(nq) + 0.5) / nq * np.pi
    S = np.add.outer(np.sin(q / 2) ** 2, np.sin(q / 2) ** 2).ravel()
    low, high = common_band(S, Cu, lowk)
    S_open = S[(w > low) & (w < high)]
    return 3 * np.sum(transmission(w, S_open, Cu, lowk, bond)) / S.size / a**2


wc = (np.arange(300) + 0.5) * w_top / 300
passed = np.array([transmitted(w) for w in wc])
G_spectral = np.sum(thermal(T_use)(wc) * passed) * w_top / 300 / (2 * np.pi)
assert abs(G_spectral / G - 1) < 0.01

# --- Test: perfect junction of identical media; local-temperature correction
G_same = G_of(T_use, Cu, Cu, Cu[1])
assert abs(G_same / incident_k_sum(T_use, Cu) - 1) < 5e-3
G_local = 1 / (1 / G - 0.5 / incL - 0.5 / incR)

# --- Test: low-temperature law with acoustic mismatch transmission
T_cold = 0.5
w_th = kB * T_cold / hbar
G_cold = G_of(T_cold, nq=160, nw=100, qcut=25 * w_th * a / (cL * np.pi),
              wmax=30 * w_th)


def acoustic(angle):
    zL = rhoL * cL * np.cos(angle)
    zR = rhoR * cR * np.sqrt(1 - (cR / cL * np.sin(angle)) ** 2)
    return (4 * zL * zR / (zL + zR) ** 2) * 2 * np.sin(angle) * np.cos(angle)


tau_ac = quad(acoustic, 0, np.pi / 2)[0]
G_cold_law = (3 * np.pi ** 2 * kB ** 4 * T_cold ** 3 * tau_ac
              / (30 * hbar ** 3 * cL ** 2))
assert abs(G_cold / G_cold_law - 1) < 0.01

# --- Test: best bond is the harmonic mean; weak bonds give Kc squared
# if K/m differs between the two sides
K_best = 2 / (1 / Cu[1] + 1 / lowk[1])
search = minimize_scalar(lambda k: -G_of(T_use, Kc=k) / G, bounds=(0.3, 12),
                         method="bounded", options={"xatol": 1e-5})
assert abs(search.x / K_best - 1) < 0.01
weak_ratio = G_of(T_use, Kc=0.01) / G_of(T_use, Kc=0.005)
assert abs(weak_ratio / 4 - 1) < 0.05

# --- Test: linear response against the full difference of occupations
def occupation(w, T):
    return 1 / np.expm1(hbar * w / (kB * T))


full_flux = flux(lambda w: hbar * w * (occupation(w, T_use + 5)
                 - occupation(w, T_use - 5)), Cu, lowk, bond)
nonlinear = full_flux / (10 * G) - 1
assert abs(nonlinear) < 1e-3
G_classical = flux(lambda w: kB + 0 * w, Cu, lowk, bond)
assert abs(G_of(5000.0) / G_classical - 1) < 1e-3

# --- Test: complete channel scrambling against random symmetric S matrices
# (many-channel limit: their exact mean is nL nR / (nL + nR + 1))
nL, nR, total = 40, 20, []
for _ in range(60):
    U = unitary_group.rvs(nL + nR, random_state=rng)
    total.append(np.sum(abs((U.T @ U)[nL:, :nL]) ** 2))
assert abs(np.mean(total) / (nL * nR / (nL + nR)) - 1) < 0.03
G_diffuse = np.sum(heat * ML * MR / np.maximum(ML + MR, 1e-300)) * dwg
G_bound = np.sum(heat * np.minimum(ML, MR)) * dwg
assert G < G_bound

# --- Other neglected effects
G_open = flux(thermal(T_use), Cu, lowk, None)
closed_share = 1 - G_open / incR
G_inelastic = G / G_open * (incR - G_open)
vL, vR = (4800., 2300.), (3000., 1800.)         # longitudinal, transverse
G_split = sum(g * G_of(T_use, side_of(rhoL, x), side_of(rhoR, y)) / 3
              for g, x, y in zip((1, 2), vL, vR))

# --- Test: electron-phonon resistance from a two-temperature heat problem
g_ep, k_e, k_p = 1e17, 200., 10.                # W/(m3 K), W/(m K)
k_sum = k_e + k_p
R_ep = (k_e / k_sum) ** 1.5 / np.sqrt(g_ep * k_p)
length_ep = np.sqrt(k_e * k_p / (g_ep * k_sum))
n, depth = 400, 10 * length_ep
h = depth / n
A = np.zeros((2 * n, 2 * n))
for f, kap in enumerate((k_e, k_p)):
    for i in range(n):
        p = f * n + i
        A[p, p] -= g_ep * h
        A[p, (1 - f) * n + i] += g_ep * h
        if i == 0:
            A[p, p] -= 2 * kap / h
        else:
            A[p, p] -= kap / h
            A[p, p - 1] += kap / h
        if i < n - 1:
            A[p, p] -= kap / h
            A[p, p + 1] += kap / h
sink = np.zeros(2 * n)
sink[-1] = 1.0                                  # unit flux leaves via phonons
temps = np.linalg.solve(A, sink)
drop = -(temps[-1] - h / (2 * k_p))
assert abs((drop - depth / k_sum) / R_ep - 1) < 0.01

# --- Line heating: all heat goes straight down through one dielectric film
k_film, d_film = 0.3, 100e-9                    # W/(m K), m
j, resistivity, height = 2e10, 5e-8, 50e-9      # A/m2, ohm m, m
E_act = 0.9                                     # eV
q_heat = j ** 2 * resistivity * height
rise_int, rise_ep, rise_film = q_heat / G, q_heat * R_ep, q_heat*d_film/k_film


def life_loss(rise):
    beta = E_act * sc.e / kB
    return 100 * (1 - np.exp(beta / (T_use + rise) - beta / T_use))


MW = 1e-6
print("Chain test (hbar=kB=1): mL=KL=1, mR=0.4, KR=0.3, Kc=0.35, T=0.3")
for S, lan, left, right in chain:
    print(f" S={S:.1f}: Landauer {lan:.5f}, hot left {left:.5f}, "
          f"hot right {right:.5f}")
print(f"Conductance quantum at 1 K: {np.pi*kB**2/(6*hbar)*1e12:.4f} pW/K")
print(f"Lattice constant {a*1e9:.2f} nm; temperature {T_use:.0f} K")
print(f"Density Cu, low-k: {rhoL:.0f}, {rhoR:.0f} kg/m3")
print(f"Sound speed Cu, low-k: {cL:.0f}, {cR:.0f} m/s")
print(f"Cell mass Cu, low-k: {Cu[0]/sc.atomic_mass:.1f}, "
      f"{lowk[0]/sc.atomic_mass:.2f} u")
print(f"Spring Cu, low-k, interface: {Cu[1]:.2f}, {lowk[1]:.3f}, "
      f"{bond:.2f} N/m")
print(f"Top frequency Cu, low-k: {w_top/2/np.pi/1e12:.2f}, "
      f"{np.sqrt(12*lowk[1]/lowk[0])/2/np.pi/1e12:.2f} THz")
for f in (0.5, 1, 2, 3, 4):
    w = 2 * np.pi * f * 1e12
    print(f" {f:.1f} THz: M Cu {modes(w, Cu)*1e-18:.2f}, M low-k "
          f"{modes(w, lowk)*1e-18:.2f}, passed {transmitted(w)*1e-18:.3f} /nm2")
for T in (30, 100, 300, 378):
    print(f"G at {T} K: {G_of(T)*MW:.1f} MW/(m2 K)")
print(f"G from spectral integral, 378 K: {G_spectral*MW:.1f} MW/(m2 K)")
print(f"Classical limit of G: {G_classical*MW:.1f} MW/(m2 K)")
print(f"Acoustic mean transmission from Cu: {tau_ac:.4f}")
print(f"G at 0.5 K, lattice and T^3 law: {G_cold:.3f}, {G_cold_law:.3f} "
      "W/(m2 K)")
for k in (0.1, 0.3, 1.0, K_best, 10.0):
    print(f"G(378 K) for bond {k:.2f} N/m: {G_of(T_use, Kc=k)*MW:.1f} "
          "MW/(m2 K)")
print(f"Best bond, search and formula: {search.x:.3f}, {K_best:.3f} N/m")
print(f"G ratio on coarse grid, weak bond 0.010 to 0.005 N/m: {weak_ratio:.3f}")
print(f"Incident G, Cu and low-k: {incL*MW:.0f}, {incR*MW:.0f} MW/(m2 K)")
print(f"G with local temperatures: {G_local*MW:.1f} MW/(m2 K)")
print(f"Upper bound, elastic: {G_bound*MW:.1f} MW/(m2 K)")
print(f"Complete channel scrambling: {G_diffuse*MW:.1f} MW/(m2 K)")
print(f"Closed share of low-k incident flux: {100*closed_share:.1f} %")
print(f"Mean transmission of open channels: {G/G_open:.3f}")
print(f"Extra G scale, low-k closed flux only: {G_inelastic*MW:.1f} MW/(m2 K)")
print(f"Split speeds Cu {vL[0]:.0f}/{vL[1]:.0f}, low-k {vR[0]:.0f}/"
      f"{vR[1]:.0f} m/s: G {G_split*MW:.1f} MW/(m2 K)")
print(f"Nonlinearity at 10 K difference: {100*nonlinear:.5f} %")
print(f"Electron-phonon g {g_ep:.0e} W/(m3 K); k_e {k_e:.0f}, "
      f"k_p {k_p:.0f} W/(m K)")
print(f"Electron-phonon length {length_ep*1e9:.1f} nm, 1/R_ep "
      f"{MW/R_ep:.0f} MW/(m2 K)")
print(f"G, R_ep in series, mixed T definitions: {MW/(1/G+R_ep):.1f} MW/(m2 K)")
print(f"Interface resistance: {1e9/G:.2f} m2 K/GW")
print(f"Film: {k_film:.1f} W/(m K), {d_film*1e9:.0f} nm, resistance "
      f"{1e9*d_film/k_film:.0f} m2 K/GW")
print(f"Dielectric thickness equal to interface: {k_film/G*1e9:.2f} nm")
print(f"Line: {j*1e-10:.0f} MA/cm2, {resistivity*1e8:.0f} uohm cm, "
      f"{height*1e9:.0f} nm; heat flux {q_heat*1e-4:.0f} W/cm2")
print(f"Rise: interface {rise_int*1e3:.2f}, electron-phonon "
      f"{rise_ep*1e3:.2f}, film {rise_film*1e3:.0f} mK")
print(f"Lifetime loss at {E_act:.1f} eV: interface {life_loss(rise_int):.3f}, "
      f"film {life_loss(rise_film):.2f} %")
print("all good")
```

Running it gives:

```
Chain test (hbar=kB=1): mL=KL=1, mR=0.4, KR=0.3, Kc=0.35, T=0.3
 S=0.0: Landauer 0.11293, hot left 0.11293, hot right 0.11293
 S=0.3: Landauer 0.02063, hot left 0.02066, hot right 0.02066
Conductance quantum at 1 K: 0.9464 pW/K
Lattice constant 0.23 nm; temperature 378 K
Density Cu, low-k: 9000, 1300 kg/m3
Sound speed Cu, low-k: 2600, 2000 m/s
Cell mass Cu, low-k: 65.9, 9.53 u
Spring Cu, low-k, interface: 13.99, 1.196, 1.00 N/m
Top frequency Cu, low-k: 6.23, 4.79 THz
 0.5 THz: M Cu 0.35, M low-k 0.59, passed 0.158 /nm2
 1.0 THz: M Cu 1.42, M low-k 2.44, passed 0.595 /nm2
 2.0 THz: M Cu 6.07, M low-k 11.04, passed 1.911 /nm2
 3.0 THz: M Cu 15.78, M low-k 33.36, passed 2.638 /nm2
 4.0 THz: M Cu 34.23, M low-k 23.47, passed 0.997 /nm2
G at 30 K: 27.3 MW/(m2 K)
G at 100 K: 77.4 MW/(m2 K)
G at 300 K: 88.0 MW/(m2 K)
G at 378 K: 88.6 MW/(m2 K)
G from spectral integral, 378 K: 88.6 MW/(m2 K)
Classical limit of G: 89.5 MW/(m2 K)
Acoustic mean transmission from Cu: 0.4598
G at 0.5 K, lattice and T^3 law: 260.035, 259.969 W/(m2 K)
G(378 K) for bond 0.10 N/m: 1.0 MW/(m2 K)
G(378 K) for bond 0.30 N/m: 8.8 MW/(m2 K)
G(378 K) for bond 1.00 N/m: 88.6 MW/(m2 K)
G(378 K) for bond 2.20 N/m: 255.2 MW/(m2 K)
G(378 K) for bond 10.00 N/m: 129.1 MW/(m2 K)
Best bond, search and formula: 2.204, 2.204 N/m
G ratio on coarse grid, weak bond 0.010 to 0.005 N/m: 4.010
Incident G, Cu and low-k: 1224, 950 MW/(m2 K)
G with local temperatures: 96.6 MW/(m2 K)
Upper bound, elastic: 639.2 MW/(m2 K)
Complete channel scrambling: 401.0 MW/(m2 K)
Closed share of low-k incident flux: 62.1 %
Mean transmission of open channels: 0.246
Extra G scale, low-k closed flux only: 145.4 MW/(m2 K)
Split speeds Cu 4800/2300, low-k 3000/1800 m/s: G 88.9 MW/(m2 K)
Nonlinearity at 10 K difference: -0.00018 %
Electron-phonon g 1e+17 W/(m3 K); k_e 200, k_p 10 W/(m K)
Electron-phonon length 9.8 nm, 1/R_ep 1076 MW/(m2 K)
G, R_ep in series, mixed T definitions: 81.8 MW/(m2 K)
Interface resistance: 11.29 m2 K/GW
Film: 0.3 W/(m K), 100 nm, resistance 333 m2 K/GW
Dielectric thickness equal to interface: 3.39 nm
Line: 2 MA/cm2, 5 uohm cm, 50 nm; heat flux 100 W/cm2
Rise: interface 11.29, electron-phonon 0.93, film 333 mK
Lifetime loss at 0.9 eV: interface 0.082, film 2.40 %
all good
```
